## Premises and conventions

Let $\mathcal H$ be a complex Hilbert space whose inner product $\langle\cdot,\cdot\rangle$ is antilinear in the first entry. The Hamiltonian $H$ is self-adjoint and independent of time, with domain $D(H)$. The Schrödinger solution with initial state $u(0)\in D(H)$ is $\Psi(t)=e^{-iHt/\hbar}u(0)$.

The trial manifold $\mathcal M\subset D(H)$ is the set of states $\Phi(\zeta)$ with finitely many real coordinates $\zeta_j$. The maps $\Phi$ and $H\Phi$ are twice continuously differentiable in norm, and the derivatives $\partial_j\Phi$ are linearly independent and lie in $D(H)$. The tangent space $T_u$ is the real span of the $\partial_j\Phi$ at $u$. Two properties are assumed at every $u\in\mathcal M$:

1. $T_u$ is complex linear: $v\in T_u$ implies $iv\in T_u$.
2. $u\in T_u$.

The orthogonal projector onto $T_u$ is $P_u$, and $\operatorname{dist}(f,T_u)=\|f-P_uf\|$. The trial path $u(t)$ is continuously differentiable in time and has $\|u(0)\|=1$.

## From the action to an initial value problem

The action on $\mathcal M$ is
$$S[u]=\int_0^{t_1}\operatorname{Re}\langle u,\,i\hbar\dot u-Hu\rangle\,dt .$$
Vary the coordinates by smooth functions $\epsilon\,\eta_j(t)$ that vanish near both end times. The variation of the state is $v=\sum_j\eta_j\partial_j\Phi\in T_u$. Integration by parts and the self-adjointness of $H$ give
$$\int_0^{t_1}\langle u,i\hbar\dot v-Hv\rangle dt=\int_0^{t_1}\langle i\hbar\dot u-Hu,v\rangle dt ,$$
because $-i\hbar\langle\dot u,v\rangle=\langle i\hbar\dot u,v\rangle$. Hence
$$\delta S=2\int_0^{t_1}\operatorname{Re}\langle v,\,i\hbar\dot u-Hu\rangle\,dt .$$
The $\eta_j$ are arbitrary, so $\delta S=0$ requires $\operatorname{Re}\langle v,i\hbar\dot u-Hu\rangle=0$ for every $v\in T_u$ at each time. By property 1, $iv$ may replace $v$, which makes the imaginary part vanish too:
$$\langle v,\,i\hbar\dot u-Hu\rangle=0\qquad\text{for all }v\in T_u. \tag{1}$$
Since $\dot u\in T_u$, condition (1) is equivalent to
$$\dot u=-\frac{i}{\hbar}P_uHu. \tag{2}$$
The velocity at time $t$ is thus fixed by $u(t)$ alone. The end condition on the variations leaves no dependence on later times.

## Conservation laws

**Norm.** Property 2 permits $v=u$ in (1), so $\langle u,\dot u\rangle=-(i/\hbar)\langle u,Hu\rangle$. The expectation value is real, and therefore
$$\frac{d}{dt}\|u\|^2=2\operatorname{Re}\langle u,\dot u\rangle=0 .$$
Thus $\|u(t)\|=1$.

**Energy.** Let $E=\langle u,Hu\rangle$. For a time step $h$, self-adjointness gives
$$E(t+h)-E(t)=\langle u(t+h)-u(t),Hu(t+h)\rangle+\langle Hu(t),u(t+h)-u(t)\rangle .$$
Division by $h$ and continuity of $Hu$ yield $\dot E=2\operatorname{Re}\langle\dot u,Hu\rangle$. Now $v=\dot u$ in (1) gives $\langle\dot u,Hu\rangle=i\hbar\|\dot u\|^2$, which is purely imaginary. Hence $\dot E=0$.

## The error bound

Define the residual
$$r(s)=\dot u(s)+\frac{i}{\hbar}Hu(s)=\frac{i}{\hbar}(1-P_u)Hu(s),$$
where the second form follows from (2). Its norm is the distance of the Schrödinger velocity from the tangent space:
$$\|r\|=\operatorname{dist}\!\left(-\frac{i}{\hbar}Hu,T_u\right)=\frac{\rho}{\hbar},\qquad \rho=\operatorname{dist}(Hu,T_u). \tag{3}$$

Set $w(s)=e^{iHs/\hbar}u(s)$. Its difference quotient is
$$\frac{w(s+h)-w(s)}{h}=e^{iH(s+h)/\hbar}\,\frac{u(s+h)-u(s)}{h}+\frac{e^{iH(s+h)/\hbar}-e^{iHs/\hbar}}{h}\,u(s).$$
The first term tends to $e^{iHs/\hbar}\dot u(s)$ by strong continuity of the unitary group. The second tends to $e^{iHs/\hbar}(i/\hbar)Hu(s)$ by Stone's theorem, since $u(s)\in D(H)$. Hence $\dot w=e^{iHs/\hbar}r$, which is continuous. Integration and multiplication by $e^{-iHt/\hbar}$ give
$$u(t)-\Psi(t)=\int_0^t e^{-iH(t-s)/\hbar}\,r(s)\,ds. \tag{4}$$
The propagator preserves norms, so the triangle inequality gives the first bound:
$$\|u(t)-\Psi(t)\|\le\frac1\hbar\int_0^t\rho(s)\,ds .$$

For the second bound, properties 1 and 2 imply $Eu\in T_u$. The distance to a subspace is at most the distance to any one of its elements, so
$$\rho\le\|(H-E)u\|=\Delta H,\qquad \Delta H^2=\|Hu\|^2-E^2 .$$
Altogether,
$$\boxed{\;\|u(t)-\Psi(t)\|\le\frac1\hbar\int_0^t\rho(s)\,ds\le\frac1\hbar\int_0^t\Delta H(s)\,ds\;} \tag{5}$$

The bound is a posteriori: both integrands are computed from the trial path, without $\Psi$. Equation (4) also gives $\|u(t)-\Psi(t)\|/t\to\rho(0)/\hbar$ as $t\to0$. The first bound has the same limit after division by $t$, so it is sharp to first order in time.

## A Gaussian packet in a Morse well

Take a model H$_2$ vibration with reduced mass $m$ and bond extension $x$, extended to the whole real line:
$$H=-\frac{\hbar^2}{2m}\frac{d^2}{dx^2}+V(x),\qquad V(x)=D\left(1-e^{-\alpha x}\right)^2 .$$
Since $V$ is continuous and nonnegative, $H$ is essentially self-adjoint on smooth functions of compact support. The domain of its closure consists of those $f\in L^2$ for which $Hf$, taken in the distributional sense, is in $L^2$. Polynomials times Gaussians belong to it, since Gaussian decay dominates the exponentials in $V$.

The trial states have fixed width $\sigma$:
$$u(x)=\exp\!\left(-\frac{x^2}{4\sigma^2}+bx+c\right),\qquad b,c\in\mathbb C .$$
Differentiation by $c$ and $b$ gives $T_u=\operatorname{span}_{\mathbb C}\{u,xu\}$, so both required properties hold. A normalized trial state has the form
$$u=e^{i\theta}(2\pi\sigma^2)^{-1/4}\exp\!\left[-\frac{(x-q)^2}{4\sigma^2}+\frac{ip(x-q)}{\hbar}\right].$$

**Expansion of $Hu$.** Let $z=(x-q)/\sigma$, and let $\mathrm{He}_n$ be the Hermite polynomials generated by $e^{\lambda z-\lambda^2/2}=\sum_n\lambda^n\mathrm{He}_n(z)/n!$. Because $|u|^2dx$ is the standard normal distribution in $z$, the functions $\varphi_n=\mathrm{He}_n(z)u/\sqrt{n!}$ form an orthonormal basis, and $T_u=\operatorname{span}_{\mathbb C}\{\varphi_0,\varphi_1\}$.

With $K=\hbar^2/(8m\sigma^2)$, two derivatives of $u$ give
$$-\frac{\hbar^2}{2m}u''=\left[\frac{p^2}{2m}+K(2-z^2)+\frac{i\hbar p}{2m\sigma}z\right]u .$$
Here $z^2=\mathrm{He}_2+1$. Let $g=e^{-\alpha q}$ and $\kappa=\alpha\sigma$. The generating function, used at $\lambda=-\kappa$ and $\lambda=-2\kappa$, gives $Vu=\sum_nV_n\varphi_n$ with
$$V_0=W(q)=D\left(1-2e^{\kappa^2/2}g+e^{2\kappa^2}g^2\right),$$
$$V_n=\frac{D(-\kappa)^n}{\sqrt{n!}}\left(2^ne^{2\kappa^2}g^2-2e^{\kappa^2/2}g\right)\quad(n\ge1).$$
In particular, $V_1=\sigma W'(q)$. Therefore
$$Hu=E\varphi_0+\left(\frac{i\hbar p}{2m\sigma}+\sigma W'\right)\varphi_1+(V_2-\sqrt2K)\varphi_2+\sum_{n\ge3}V_n\varphi_n,$$
$$E=\frac{p^2}{2m}+K+W(q).$$

**Residual and spread.** The components outside $T_u$ give $\rho^2=(V_2-\sqrt2K)^2+\sum_{n\ge3}V_n^2$. With $F(y)=e^y-1-y-y^2/2=\sum_{n\ge3}y^n/n!$, squaring $V_n$ and summing term by term yields
$$\begin{aligned}\rho^2={}&(V_2-\sqrt2K)^2+D^2\big[4e^{\kappa^2}g^2F(\kappa^2)\\&-4e^{5\kappa^2/2}g^3F(2\kappa^2)+e^{4\kappa^2}g^4F(4\kappa^2)\big].\end{aligned}\tag{6}$$
Adding the $\varphi_1$ component gives
$$\Delta H^2=\rho^2+\left(\frac{\hbar p}{2m\sigma}\right)^2+\left(\sigma W'\right)^2. \tag{7}$$

**Equations of motion.** Differentiation of the normalized trial state gives
$$\dot u=\left[i\dot\theta+\dot q\left(\frac{z}{2\sigma}-\frac{ip}{\hbar}\right)+\frac{i\sigma\dot p}{\hbar}z\right]u .$$
Comparison with (2) in the components $\varphi_1$ and $\varphi_0$ yields
$$\dot q=\frac pm,\qquad \dot p=-W'(q),\qquad \dot\theta=\frac1\hbar\left(\frac{p^2}{m}-E\right).$$

Completing the square in $W$ gives
$$W=D(1-e^{-\kappa^2})+D'\left[1-e^{-\alpha(q-q_0)}\right]^2,\quad D'=De^{-\kappa^2},\quad q_0=\frac{3\kappa^2}{2\alpha}.$$
Release the packet with $p=0$ and $\theta=0$ at $q_1>q_0$. Set $\eta=1-e^{-\alpha(q_1-q_0)}$, so $0<\eta<1$, and $\xi=e^{\alpha(q-q_0)}$. Energy conservation becomes
$$\dot\xi^2=\frac{2\alpha^2D'}{m}\left[-(1-\eta^2)\xi^2+2\xi-1\right].$$
The solution with the stated initial condition is
$$\xi(t)=\frac{1+\eta\cos\Omega t}{1-\eta^2},\qquad \Omega=\alpha\sqrt{\frac{2D'(1-\eta^2)}{m}} . \tag{8}$$
Substitution verifies the energy equation. Differentiating that conserved energy gives $\dot q(m\ddot q+W')=0$. The zeros of $\dot q$ are isolated, so continuity extends $m\ddot q=-W'$ to them. Thus (8) solves the equations of motion.

## Numerical illustration

Each atom has mass 1.008 amu, so $m$ is half this value. The assumed Morse parameters are $D=$ 4.7 eV and $\alpha=$ 1.9 Å$^{-1}$; the results below belong to this model. The prescribed packet width is $\sigma=$ 0.09 Å, and the release point is $q_1=$ 0.12 Å. Then $q_0=$ 0.0231 Å, which satisfies $q_1>q_0$. The conserved energy is $E=$ 0.393 eV.

Equations (6) to (8) give:

| $t$ (fs) | $q$ (Å) | $\rho$ (eV) | $\Delta H$ (eV) |
|---|---|---|---|
| 0 | 0.12 | 0.0852 | 0.234 |
| 1 | 0.0975 | 0.0729 | 0.250 |
| 2 | 0.0386 | 0.0539 | 0.263 |

Integration up to $t_1=$ 2 fs gives the two bounds
$$B_\rho=\frac1\hbar\int_0^{t_1}\rho\,dt,\qquad B_{\Delta H}=\frac1\hbar\int_0^{t_1}\Delta H\,dt,$$
with $B_\rho=$ 0.216 and $B_{\Delta H}=$ 0.758.

For comparison, $\Psi(t_1)$ is computed in the first 40 functions $\varphi_n$ belonging to $q=p=\theta=0$. In this basis $x/\sigma$ has the elements $\sqrt{n+1}$ between neighbours $n$ and $n+1$. The potential is formed from the exponential of the truncated position matrix. The kinetic matrix has diagonal elements $K(2n+1)$ and elements $-K\sqrt{(n+1)(n+2)}$ between $n$ and $n+2$. The trial state includes the phase $\theta(t_1)$ obtained by integrating its equation of motion.

The computed distance is $\|u(t_1)-\Psi(t_1)\|=$ 0.157; with 30 basis functions it is 0.157. It lies below $B_\rho$, which lies below $B_{\Delta H}$, in agreement with (5).

For unit vectors, $\operatorname{Re}\langle u,\Psi\rangle=1-\tfrac12\|u-\Psi\|^2$. The residual bound therefore guarantees an overlap of modulus at least $1-B_\rho^2/2=$ 0.977 at $t_1$, without using the computed $\Psi$.